**Positive differential mobility in the Caughey-Thomas formula**

The program tests $dv/dE=\mu_0/[1+u^\beta]^{1+1/\beta}>0$ for $v=\mu_0E/[1+u^\beta]^{1/\beta}$, with $u=\mu_0E/v_s$. Here $E$ is the field magnitude, $v$ the drift speed, $\mu_0$ the low-field mobility, $v_s$ the saturation velocity and $\beta$ a positive exponent. It asserts agreement with high-precision numerical derivatives for five exponents from 0.5 to 5, and growth of the velocity at sampled fields from 1 V/cm to $10^9$ V/cm. A peaked trial curve serves as a control, and its numerical slope does turn negative beyond the peak. The program also asserts that the best fit in a grid search over the three constants stays above the error bound for rising curves; both print as $0.458\times10^7$ cm/s. With temperature-dependent parameters, it checks the total slope against differences of the self-consistent velocity. The output shows that self-heating can make the total slope negative while the isothermal slope remains positive.

## Numerical check

```python
# Result under test: the Caughey-Thomas law
#     v(E) = mu0*E / (1 + u**beta)**(1/beta),   u = mu0*E/vs,
# with constant positive mu0, vs, beta has the differential mobility
#     dv/dE = mu0 / (1 + u**beta)**(1 + 1/beta) > 0,
# so it has no velocity peak.
# E: field magnitude (V/cm), v: drift speed (cm/s), mu0: low-field mobility
# (cm2/Vs), vs: saturation velocity (cm/s), beta: exponent, T: temperature (K).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 60


def velocity(E, mu0, vs, beta):
    return mu0 * E / (1 + (mu0 * E / vs)**beta)**(1 / beta)


def slope_formula(E, mu0, vs, beta):
    return mu0 / (1 + (mu0 * E / vs)**beta)**(1 + 1 / beta)


MU0, VS, BETA = 1000.0, 1.5e7, 2.0
E_MAX = 5.0e5

# Derivative, limits and growth, from the definition in high precision
worst_slope_error = mp.mpf(0)
mu_mp, vs_mp = mp.mpf(MU0), mp.mpf(VS)
for beta_text in ("0.5", "1", "1.7", "2", "5"):
    b = mp.mpf(beta_text)

    def v_mp(E):
        return velocity(E, mu_mp, vs_mp, b)

    for field in (100, 5000, 15000, 150000, 500000):
        E = mp.mpf(field)
        numeric = mp.diff(v_mp, E)
        error = abs(slope_formula(E, mu_mp, vs_mp, b) / numeric - 1)
        worst_slope_error = max(worst_slope_error, error)
        from_ratio = mu_mp * (v_mp(E) / (mu_mp * E))**(1 + b)
        assert abs(from_ratio / numeric - 1) < 1e-12
        reciprocal = (mu_mp * E)**(-b) + vs_mp**(-b)
        assert abs(v_mp(E)**(-b) / reciprocal - 1) < 1e-40
    speeds = [v_mp(mp.mpf(10)**(mp.mpf(k) / 10)) for k in range(91)]
    assert all(hi > lo for lo, hi in zip(speeds, speeds[1:]))
    assert speeds[-1] < vs_mp
    tiny = mp.mpf(10)**(-20)
    assert abs(v_mp(tiny) / tiny / mu_mp - 1) < 1e-8
    u_far = mp.mpf(10)**(8 / b)
    E_far = u_far * vs_mp / mu_mp
    deficit = 1 - v_mp(E_far) / vs_mp
    assert abs(deficit * b * u_far**b - 1) < 1e-6
    far_slope = mp.diff(v_mp, E_far, h=E_far * mp.mpf(10)**(-15))
    assert abs(far_slope / (mu_mp * u_far**(-1 - b)) - 1) < 1e-6
assert worst_slope_error < 1e-12

# Peaked trial curve with round parameters, the control case
E_SCALE, A_MID, N_HIGH, N_MID = 1.8e5, 6.0, 7.0, 0.8


def peaked(E):
    x = E / E_SCALE
    return (MU0 * E + VS * x**N_HIGH) / (1 + A_MID * x**N_MID + x**N_HIGH)


def central_slope(function, E, step=10.0):
    return (function(E + step) - function(E - step)) / (2 * step)


found = minimize_scalar(lambda E: -peaked(E), bounds=(5e4, 4e5),
                        method="bounded", options={"xatol": 0.1})
E_peak, v_peak = found.x, -found.fun
v_end = peaked(E_MAX)
assert central_slope(peaked, 0.9 * E_peak) > 0
assert central_slope(peaked, 1.1 * E_peak) < 0
slope_fields = np.linspace(2e3, E_MAX, 2000)
peaked_slopes = central_slope(peaked, slope_fields)
steepest = int(np.argmin(peaked_slopes))

# Lower bound for any rising curve, against a search over all constants
error_bound = (v_peak - v_end) / 2
fit_fields = np.append(np.linspace(1e3, E_MAX, 400), E_peak)
target = peaked(fit_fields)
best_error, best_constants = np.inf, None
for mu_try in np.arange(300.0, 1201.0, 100.0):
    for beta_try in np.arange(1.0, 6.01, 0.5):
        for vs_try in np.arange(1.4e7, 2.81e7, 2e5):
            trial = velocity(fit_fields, mu_try, vs_try, beta_try)
            error = np.max(np.abs(trial - target))
            if error < best_error:
                best_error = error
                best_constants = (mu_try, vs_try, beta_try)
assert error_bound < best_error < 1.05 * error_bound

# Saturation velocity that makes the law pass through the peak
vs_raised = (v_peak**(-BETA) - (MU0 * E_peak)**(-BETA))**(-1 / BETA)
assert abs(velocity(E_peak, MU0, vs_raised, BETA) / v_peak - 1) < 1e-10
v_raised_end = velocity(E_MAX, MU0, vs_raised, BETA)
assert v_raised_end > v_peak

# Self-heating: constants that follow the temperature of a thin layer
T0, MU_POWER, VS_POWER = 300.0, 1.5, 0.5
DENSITY, THICKNESS, R_THERMAL = 1e17, 2e-5, 1e-4
heat_factor = R_THERMAL * const.e * DENSITY * THICKNESS


def constants_at(T):
    return MU0 * (T / T0)**(-MU_POWER), VS * (T / T0)**(-VS_POWER)


def velocity_at(E, T):
    mu_T, vs_T = constants_at(T)
    return velocity(E, mu_T, vs_T, BETA)


def layer_temperature(E):
    upper = T0 + heat_factor * velocity_at(E, T0) * E + 1.0
    return brentq(lambda T: T - T0 - heat_factor * velocity_at(E, T) * E,
                  T0, upper, xtol=1e-10)


def heated_velocity(E):
    return velocity_at(E, layer_temperature(E))


def heated_slope_parts(E):
    T = layer_temperature(E)
    f_E = slope_formula(E, *constants_at(T), BETA)
    f_T = (velocity_at(E, T + 0.01) - velocity_at(E, T - 0.01)) / 0.02
    heating = heat_factor * velocity_at(E, T) * f_T
    return f_E, heating, (f_E + heating) / (1 - heat_factor * E * f_T)


for E in (2e4, 2e5, 4e5):
    numeric = central_slope(heated_velocity, E, 100.0)
    assert abs(heated_slope_parts(E)[2] / numeric - 1) < 1e-3
found = minimize_scalar(lambda E: -heated_velocity(E), bounds=(1e4, E_MAX),
                        method="bounded", options={"xatol": 1.0})
E_hot, v_hot = found.x, -found.fun
assert heated_slope_parts(0.9 * E_hot)[2] > 0
assert heated_slope_parts(1.1 * E_hot)[2] < 0
E_CHECK = 2e5
part_field, part_heat, slope_total = heated_slope_parts(E_CHECK)
assert part_field > 0 and slope_total < 0

# Other neglected effects, from rough assumed inputs
MASS_RATIO, TAU_ENERGY = 0.2, 2e-13
ION_A, ION_B, ION_LENGTH = 1e6, 2e7, 1e-4
states = 2 * (MASS_RATIO * const.m_e * const.k * T0
              / (2 * const.pi * const.hbar**2))**1.5 * 1e-6


def density_at(eta):
    integral = quad(lambda y: 2 * y**2 / (1 + np.exp(y**2 - eta)), 0, 8)[0]
    return states * 2 / np.sqrt(np.pi) * integral


eta = brentq(lambda z: density_at(z) - DENSITY, -12, 5)
einstein_ratio = DENSITY / central_slope(density_at, eta, 1e-3)
assert einstein_ratio > 1
relaxation_length = VS * TAU_ENERGY * 1e7
pairs = ION_A * np.exp(-ION_B / E_MAX) * ION_LENGTH

print(f"low-field mobility mu0 = {MU0:.0f} cm2/Vs")
print(f"saturation velocity vs = {VS/1e7:.2f} x 1e7 cm/s; beta = {BETA:.0f}")
print(f"field where u = 1: {VS/MU0/1e3:.1f} kV/cm")
print(f"largest relative slope error: {float(worst_slope_error):.1e}")
print("E (kV/cm) | CT v (1e7 cm/s) | CT slope (cm2/Vs)"
      " | peaked v (1e7 cm/s) | peaked slope (cm2/Vs)")
for E in (5e3, 1.5e4, 5e4, 1e5, 1.5e5, 2e5, 3e5, 5e5):
    print(f"{E/1e3:.0f} | {velocity(E, MU0, VS, BETA)/1e7:.4f}"
          f" | {slope_formula(E, MU0, VS, BETA):.4g}"
          f" | {peaked(E)/1e7:.3f} | {central_slope(peaked, E):.4g}")
print(f"peaked curve: field scale {E_SCALE/1e3:.0f} kV/cm, a = {A_MID:.0f},"
      f" powers {N_HIGH:.0f} and {N_MID:.1f}")
print(f"its peak: {v_peak/1e7:.3f} x 1e7 cm/s at {E_peak/1e3:.1f} kV/cm")
print(f"its steepest fall: {peaked_slopes[steepest]:.1f} cm2/Vs"
      f" at {slope_fields[steepest]/1e3:.0f} kV/cm")
v_ct_peak = velocity(E_peak, MU0, VS, BETA)
print(f"CT at the peak field: {v_ct_peak/1e7:.3f} x 1e7 cm/s")
print(f"peak / CT at that field: {v_peak/v_ct_peak:.2f}")
print(f"error bound, any rising curve: {error_bound/1e7:.3f} x 1e7 cm/s")
print(f"best CT error in grid search: {best_error/1e7:.3f} x 1e7 cm/s")
print(f"its constants: mu0 = {best_constants[0]:.0f} cm2/Vs,"
      f" vs = {best_constants[1]/1e7:.2f} x 1e7 cm/s,"
      f" beta = {best_constants[2]:.1f}")
print(f"vs raised to meet the peak: {vs_raised/1e7:.3f} x 1e7 cm/s")
print(f"then CT at 500 kV/cm: {v_raised_end/1e7:.3f} x 1e7 cm/s,"
      f" excess {(v_raised_end-v_end)/1e7:.3f} x 1e7 cm/s")
print(f"assumed powers of T/300 K: mu0 {-MU_POWER}, vs {-VS_POWER}")
T_USE = 425.0
print(f"CT at 150 kV/cm and {T_USE:.0f} K:"
      f" {velocity_at(1.5e5, T_USE)/1e7:.3f} x 1e7 cm/s, slope"
      f" {slope_formula(1.5e5, *constants_at(T_USE), BETA):.3f} cm2/Vs")
print(f"layer: density {DENSITY:.0e} cm^-3, thickness {THICKNESS*1e7:.0f} nm,"
      f" thermal resistance {R_THERMAL:.0e} K cm2/W")
print(f"heating factor r = {heat_factor:.3e} K per (V/s)")
print(f"heated maximum: {v_hot/1e7:.3f} x 1e7 cm/s at {E_hot/1e3:.1f} kV/cm,"
      f" T = {layer_temperature(E_hot):.0f} K")
print(f"heated v at 500 kV/cm: {heated_velocity(E_MAX)/1e7:.3f} x 1e7 cm/s,"
      f" T = {layer_temperature(E_MAX):.0f} K")
print(f"at 200 kV/cm, T = {layer_temperature(E_CHECK):.0f} K:"
      f" f_E = {part_field:.3f}, r v f_T = {part_heat:.3f},"
      f" total slope = {slope_total:.3f} cm2/Vs")
print(f"mass {MASS_RATIO} m_e: band density of states {states:.2e} cm^-3")
print(f"degeneracy raises D/mu by {100*(einstein_ratio-1):.2f} %")
print(f"energy relaxation {TAU_ENERGY*1e12:.1f} ps: path at vs"
      f" {relaxation_length:.0f} nm")
print(f"ionization law: a = {ION_A:.0e} /cm, b = {ION_B/1e6:.0f} MV/cm")
print(f"pairs per electron in {ION_LENGTH*1e4:.0f} um at 500 kV/cm:"
      f" {pairs:.1e}")
print("all good")
```

Printed output:

```
low-field mobility mu0 = 1000 cm2/Vs
saturation velocity vs = 1.50 x 1e7 cm/s; beta = 2
field where u = 1: 15.0 kV/cm
largest relative slope error: 1.3e-57
E (kV/cm) | CT v (1e7 cm/s) | CT slope (cm2/Vs) | peaked v (1e7 cm/s) | peaked slope (cm2/Vs)
5 | 0.4743 | 853.8 | 0.373 | 593.8
15 | 1.0607 | 353.6 | 0.823 | 350.8
50 | 1.4367 | 23.73 | 1.586 | 143.9
100 | 1.4834 | 3.264 | 2.104 | 76
150 | 1.4926 | 0.9852 | 2.385 | 34.82
200 | 1.4958 | 0.4183 | 2.405 | -30.21
300 | 1.4981 | 0.1245 | 1.827 | -47.32
500 | 1.4993 | 0.02696 | 1.522 | -2.497
peaked curve: field scale 180 kV/cm, a = 6, powers 7 and 0.8
its peak: 2.438 x 1e7 cm/s at 178.7 kV/cm
its steepest fall: -68.5 cm2/Vs at 250 kV/cm
CT at the peak field: 1.495 x 1e7 cm/s
peak / CT at that field: 1.63
error bound, any rising curve: 0.458 x 1e7 cm/s
best CT error in grid search: 0.458 x 1e7 cm/s
its constants: mu0 = 600 cm2/Vs, vs = 1.98 x 1e7 cm/s, beta = 4.0
vs raised to meet the peak: 2.461 x 1e7 cm/s
then CT at 500 kV/cm: 2.458 x 1e7 cm/s, excess 0.936 x 1e7 cm/s
assumed powers of T/300 K: mu0 -1.5, vs -0.5
CT at 150 kV/cm and 425 K: 1.248 x 1e7 cm/s, slope 1.637 cm2/Vs
layer: density 1e+17 cm^-3, thickness 200 nm, thermal resistance 1e-04 K cm2/W
heating factor r = 3.204e-11 K per (V/s)
heated maximum: 1.389 x 1e7 cm/s at 70.5 kV/cm, T = 331 K
heated v at 500 kV/cm: 1.174 x 1e7 cm/s, T = 488 K
at 200 kV/cm, T = 385 K: f_E = 0.604, r v f_T = -7.380, total slope = -6.094 cm2/Vs
mass 0.2 m_e: band density of states 2.24e+18 cm^-3
degeneracy raises D/mu by 1.57 %
energy relaxation 0.2 ps: path at vs 30 nm
ionization law: a = 1e+06 /cm, b = 20 MV/cm
pairs per electron in 1 um at 500 kV/cm: 4.2e-16
all good
```
